# Ohmic leakage and the settling of a crossbar word line: a program that tests the result

```python
"""
Result under test: a uniform word line (total wire resistance R, capacitance C,
ohmic leakage G to held bit lines), stepped to V0 at one end and open at the other,
has slowest decay rate pi^2/(4RC) + G/C and final far-end voltage V0/cosh(sqrt(RG)).
Leakage therefore speeds the approach to the line's own final state, lowers that
state, and delays or prevents the crossing of any fixed voltage.
Symbols: gamma = R*G, kappa = sqrt(gamma); voltages are relative to the bit lines.
Grid calculations use time in units of RC, length in units of L, voltage in V0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm, solveh_banded, eigh_tridiagonal
from scipy.optimize import brentq

# Rough typical inputs: copper word line, oxide resistive memory, SI units.
# Every cell is assumed to be in its high-resistance state; a modest share of
# low-resistance cells would lower the final far-end voltage much further.
N = 2048
pitch, width, height, stack = 40e-9, 20e-9, 40e-9, 10e-9
resistivity = 8e-8
wire_cap_per_m = 2e-10
eps_r = 20.0
R_cell = 20e6
V0 = 1.0
level = 0.6

R_seg = resistivity * pitch / (width * height)
C_cell = wire_cap_per_m * pitch + eps_r * const.epsilon_0 * width**2 / stack
g_cell = 1 / R_cell
R, C, G = N * R_seg, N * C_cell, N * g_cell
RC = R * C
gamma = R * G
kappa = np.sqrt(gamma)
q0 = np.pi / 2
rate_free = q0**2 / RC
rate_leak = rate_free + G / C
V_end = V0 / np.cosh(kappa)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Ladder with one node per memory cell, built from Kirchhoff's current law
def ladder(leak, R_drv=0.0):
    diag = np.full(N, 2 / R_seg) + leak
    diag[0] += 1 / (R_seg + R_drv) - 1 / R_seg
    diag[-1] -= 1 / R_seg
    return diag, np.full(N - 1, -1 / R_seg)


def ladder_rate(leak, R_drv=0.0):
    diag, off = ladder(leak, R_drv)
    low = eigh_tridiagonal(diag, off, eigvals_only=True,
                           select='i', select_range=(0, 0))
    return low[0] / C_cell


def ladder_steady(leak, R_drv=0.0, inject=0.0):
    diag, off = ladder(leak, R_drv)
    bands = np.zeros((2, N))
    bands[0, 1:], bands[1] = off, diag
    rhs = np.zeros(N) + inject
    rhs[0] += V0 / (R_seg + R_drv)
    return solveh_banded(bands, rhs)


assert close(ladder_rate(0.0), rate_free, 1e-3)
assert close(ladder_rate(g_cell), rate_leak, 1e-3)
v_ladder = ladder_steady(g_cell)
assert close(v_ladder[-1], V_end, 1e-3)
I_line = V0 * kappa * np.tanh(kappa) / R
assert close((V0 - v_ladder[0]) / R_seg, I_line, 2e-3)


# Mode amplitudes against direct projection of the steady profile
def amplitude(n, gam):
    q = (n + 0.5) * np.pi
    return 2 * q / (q**2 + gam)


for n in range(4):
    direct = 2 * quad(lambda x: np.cosh(kappa * (1 - x)) / np.cosh(kappa)
                      * np.sin((n + 0.5) * np.pi * x), 0, 1)[0]
    assert close(amplitude(n, gamma), direct, 1e-8)


def far_series(t, gam):
    n = np.arange(60)
    q = (n + 0.5) * np.pi
    terms = (-1.0)**n * amplitude(n, gam) * np.exp(-(q**2 + gam) * t)
    return 1 / np.cosh(np.sqrt(gam)) - terms.sum()


# Finite-difference time evolution of the line equation
dt = 0.01
times = np.arange(801) * dt


def evolve(gam, M):
    A = (np.diag(np.full(M, -2.0 * M**2 - gam))
         + np.diag(np.full(M - 1, float(M**2)), 1)
         + np.diag(np.full(M - 1, float(M**2)), -1))
    A[-1, -2] *= 2
    source = np.zeros(M)
    source[0] = M**2
    final = np.linalg.solve(-A, source)
    step = expm(A * dt)
    missing = final.copy()
    gap, slope = [], []
    for _ in times:
        gap.append(missing[-1])
        slope.append(-(A[-1] @ missing))
        missing = step @ missing
    return final[-1], np.array(gap), np.array(slope)


gammas = [0.0, 0.3, gamma, 3.0]
runs = [evolve(gam, 200) for gam in gammas]
for gam, (final, gap, slope) in zip(gammas, runs):
    series = np.array([far_series(t, gam) for t in times[5:]])
    assert np.max(np.abs(final - gap[5:] - series)) < 1e-4
    assert close(np.log(gap[200] / gap[300]), q0**2 + gam, 1e-3)
    assert slope.min() > -1e-8
    # leakage multiplies the leak-free impulse response by a decaying exponential
    assert np.max(np.abs(slope - np.exp(-gam * times) * runs[0][2])) < 1e-7
    mean = 0.5 if gam == 0 else np.tanh(np.sqrt(gam)) / (2 * np.sqrt(gam))
    assert close(trapezoid(gap / final, times), mean, 1e-3)
for (f1, gap1, _), (f2, gap2, _) in zip(runs[:-1], runs[1:]):
    assert np.all(gap2 / f2 <= gap1 / f1 + 1e-10)
    assert np.all((gap2 / f2)[10:] < (gap1 / f1)[10:])
    assert np.all(f2 - gap2 <= f1 - gap1 + 1e-10)
coarse = evolve(gamma, 100)
mesh_shift = np.max(np.abs((coarse[0] - coarse[1]) - (runs[2][0] - runs[2][1])))


def crossing(target, gam):
    return brentq(lambda t: far_series(t, gam) - target, 0.03, 20)


t99_free = crossing(0.99, 0.0)
t99_leak = crossing(0.99 / np.cosh(kappa), gamma)
tfix_free = crossing(level / V0, 0.0)
tfix_leak = crossing(level / V0, gamma)
for t, target, run in [(t99_free, 0.99, runs[0]),
                       (t99_leak, 0.99 * runs[2][0], runs[2]),
                       (tfix_free, level / V0, runs[0]),
                       (tfix_leak, level / V0, runs[2])]:
    assert close(np.interp(target, run[0] - run[1], times), t, 2e-3)
assert t99_leak < t99_free and tfix_leak > tfix_free
pre_free = amplitude(0, 0.0)
pre_leak = amplitude(0, gamma) * np.cosh(kappa)
one_mode_leak = np.log(100 * pre_leak) / (q0**2 + gamma)
assert close(one_mode_leak, t99_leak, 1e-3)

# Same total leakage placed in only one half of the line
index = np.arange(N)
near = np.where(index < N // 2, 2 * g_cell, 0.0)
far = np.where(index >= N // 2, 2 * g_cell, 0.0)
trial = np.sin(q0 * (index + 1) / N)**2
half_rates = []
for leak in (near, far):
    rate = ladder_rate(leak)
    upper = rate_free + np.sum(leak * trial) / (C_cell * np.sum(trial))
    assert ladder_rate(0.0) < rate < upper * (1 + 1e-3)
    half_rates.append(rate)
assert half_rates[1] > half_rates[0]

# Driver with series resistance
R_drv = 1e3
q_drv = brentq(lambda q: q * np.sin(q) - R / R_drv * np.cos(q), 1e-6, q0)
drv_free = q_drv**2 / RC
drv_leak = drv_free + G / C
drv_end = V0 / (np.cosh(kappa) + R_drv / R * kappa * np.sinh(kappa))
assert close(ladder_rate(0.0, R_drv), drv_free, 1e-3)
assert close(ladder_rate(g_cell, R_drv), drv_leak, 1e-3)
assert close(ladder_steady(g_cell, R_drv)[-1], drv_end, 1e-3)

# Curved hopping conduction, with the same cell current at V0
T_room, T_hot, hop = 300.0, 358.0, 1e-9
V_hop = 2 * const.k * T_room * stack / (const.e * hop)
I_scale = g_cell * V0 / np.sinh(V0 / V_hop)


def newton(v, storage=0.0, v_old=0.0, rounds=4):
    for _ in range(rounds):
        current = I_scale * np.sinh(v / V_hop)
        slope = I_scale * np.cosh(v / V_hop) / V_hop
        v = ladder_steady(slope + storage,
                          inject=storage * v_old + slope * v - current)
    return v


v_curved = newton(v_ladder, rounds=10)
assert np.max(np.abs(newton(v_curved, rounds=1) - v_curved)) < 1e-8
rate_curved = ladder_rate(I_scale * np.cosh(v_curved / V_hop) / V_hop)
step_time = 0.02 * RC
v_now, gaps = np.zeros(N), []
for _ in range(120):
    v_now = newton(v_now, C_cell / step_time, v_now)
    gaps.append(v_curved[-1] - v_now[-1])
# an implicit Euler step divides a mode of rate s by exactly 1 + s*step_time
rate_evolved = (gaps[-2] / gaps[-1] - 1) / step_time
assert close(rate_evolved, rate_curved, 3e-3)
assert rate_curved > ladder_rate(0.0)

# Operation at 85 C: activated leakage and warmer copper (rough coefficients)
E_act, drho_dT = 0.2, 7e-11
leak_factor = np.exp(E_act * const.e / const.k * (1 / T_room - 1 / T_hot))
R_hot = R * (1 + drho_dT * (T_hot - T_room) / resistivity)
G_hot = G * leak_factor
V_hot = V0 / np.cosh(np.sqrt(R_hot * G_hot))
rate_hot = q0**2 / (R_hot * C) + G_hot / C

# Selected cell at the far end draws a write current
I_write = 10e-6
drop = I_write * R * np.tanh(kappa) / kappa
load = np.zeros(N)
load[-1] = -I_write
assert close(v_ladder[-1] - ladder_steady(g_cell, inject=load)[-1], drop, 2e-3)

# Other neglected effects, rough sizes
inductance_per_m = 1e-6
flight = N * pitch * np.sqrt(inductance_per_m * C_cell / pitch)
J_line = I_line / (width * height)
k_oxide, shape = 1.0, 2.0
heating = I_line**2 * R_seg / pitch / (k_oxide * shape)
ps = 1e12
print(f"cells {N}; pitch {pitch*1e9:.0f} nm; length {N*pitch*1e6:.2f} um")
print(f"wire width {width*1e9:.0f} nm, height {height*1e9:.0f} nm")
print(f"resistivity {resistivity*1e8:.1f} uohm cm")
print(f"stack {stack*1e9:.0f} nm; relative permittivity {eps_r:.0f}")
print(f"wire capacitance {wire_cap_per_m*1e9:.2f} fF/um")
print(f"per cell: wire {R_seg:.2f} ohm, capacitance {C_cell*1e18:.2f} aF")
print(f"cell leakage resistance {R_cell/1e6:.0f} Mohm; step V0 {V0:.2f} V")
print(f"R {R/1e3:.3f} kohm; C {C*1e15:.2f} fF; G {G*1e6:.1f} uS")
print(f"RC {RC*ps:.1f} ps; C/G {C/G*ps:.1f} ps")
print(f"RG {gamma:.4f}; kappa {kappa:.4f}")
print(f"slowest rate, no leak {rate_free/1e9:.3f} /ns")
print(f"slowest rate, leak {rate_leak/1e9:.3f} /ns")
print(f"ladder rates {ladder_rate(0.0)/1e9:.3f}, {ladder_rate(g_cell)/1e9:.3f} /ns")
print(f"rate ratio leak/no leak {rate_leak/rate_free:.4f}")
print(f"time constants: no leak {ps/rate_free:.1f}, leak {ps/rate_leak:.1f} ps")
print(f"final far end: formula {V_end:.4f}, ladder {v_ladder[-1]:.4f} V")
print(f"first-mode share of final: no leak {pre_free:.4f}, leak {pre_leak:.4f}")
print(f"time to 99% of own final, no leak {t99_free*RC*ps:.1f} ps")
print(f"time to 99% of own final, leak {t99_leak*RC*ps:.1f} ps")
print(f"one-mode estimate of the latter {one_mode_leak*RC*ps:.1f} ps")
print(f"time to fixed {level:.2f} V, no leak {tfix_free*RC*ps:.1f} ps")
print(f"time to fixed {level:.2f} V, leak {tfix_leak*RC*ps:.1f} ps")
print(f"mean arrival, no leak {RC/2*ps:.1f} ps")
print(f"mean arrival, leak {RC*np.tanh(kappa)/(2*kappa)*ps:.1f} ps")
print(f"drive restoring far end to V0, ohmic cells: {V0*np.cosh(kappa):.3f} V")
print(f"mesh shift of far end, 100 to 200 points {mesh_shift*V0*1e6:.1f} uV")
print(f"rate, all leakage in near half {half_rates[0]/1e9:.3f} /ns")
print(f"rate, all leakage in far half {half_rates[1]/1e9:.3f} /ns")
print(f"driver {R_drv/1e3:.1f} kohm: q {q_drv:.4f}, far end {drv_end:.4f} V")
print(f"  rates: no leak {drv_free/1e9:.3f}, leak {drv_leak/1e9:.3f} /ns")
print(f"hopping: distance {hop*1e9:.1f} nm, T {T_room:.0f} K, scale {V_hop:.3f} V")
print(f"  far end {v_curved[-1]:.4f} V; late rate {rate_curved/1e9:.3f} /ns")
print(f"  late rate from time evolution {rate_evolved/1e9:.3f} /ns")
print(f"hot line, ohmic cells: T {T_hot:.0f} K, activation {E_act:.2f} eV")
print(f"  copper slope {drho_dT*1e8:.4f} uohm cm/K; R_hot/R {R_hot/R:.4f}")
print(f"  leakage factor {leak_factor:.3f}; far end {V_hot:.4f} V")
print(f"  slowest rate {rate_hot/1e9:.3f} /ns")
print(f"write current {I_write*1e6:.0f} uA: far-end drop {drop*1e3:.1f} mV")
print(f"steady drop on an unselected bit line, at most {g_cell*V0*R*1e3:.2f} mV")
print(f"inductance {inductance_per_m*1e6:.1f} pH/um: flight {flight*ps:.2f} ps")
print(f"steady driver current {I_line*1e6:.1f} uA; density {J_line/1e10:.2f} MA/cm2")
print(f"heating {heating:.2f} K (oxide {k_oxide:.1f} W/m/K, shape {shape:.1f})")
print(f"stack field: half-selected {V0/stack/1e8:.1f} MV/cm")
print(f"stack field: selected {2*V0/stack/1e8:.1f} MV/cm")
print("all tests passed")
```

Printed output:

```
cells 2048; pitch 40 nm; length 81.92 um
wire width 20 nm, height 40 nm
resistivity 8.0 uohm cm
stack 10 nm; relative permittivity 20
wire capacitance 0.20 fF/um
per cell: wire 4.00 ohm, capacitance 15.08 aF
cell leakage resistance 20 Mohm; step V0 1.00 V
R 8.192 kohm; C 30.89 fF; G 102.4 uS
RC 253.1 ps; C/G 301.7 ps
RG 0.8389; kappa 0.9159
slowest rate, no leak 9.750 /ns
slowest rate, leak 13.065 /ns
ladder rates 9.746, 13.061 /ns
rate ratio leak/no leak 1.3400
time constants: no leak 102.6, leak 76.5 ps
final far end: formula 0.6899, ladder 0.6897 V
first-mode share of final: no leak 1.2732, leak 1.3774
time to 99% of own final, no leak 497.1 ps
time to 99% of own final, leak 377.0 ps
one-mode estimate of the latter 377.0 ps
time to fixed 0.60 V, no leak 118.7 ps
time to fixed 0.60 V, leak 180.5 ps
mean arrival, no leak 126.5 ps
mean arrival, leak 100.0 ps
drive restoring far end to V0, ohmic cells: 1.450 V
mesh shift of far end, 100 to 200 points 17.7 uV
rate, all leakage in near half 10.893 /ns
rate, all leakage in far half 15.107 /ns
driver 1.0 kohm: q 1.4014, far end 0.6382 V
  rates: no leak 7.760, leak 11.075 /ns
hopping: distance 1.0 nm, T 300 K, scale 0.517 V
  far end 0.7345 V; late rate 14.144 /ns
  late rate from time evolution 14.143 /ns
hot line, ohmic cells: T 358 K, activation 0.20 eV
  copper slope 0.0070 uohm cm/K; R_hot/R 1.0508
  leakage factor 3.502; far end 0.3352 V
  slowest rate 20.889 /ns
write current 10 uA: far-end drop 64.8 mV
steady drop on an unselected bit line, at most 0.41 mV
inductance 1.0 pH/um: flight 1.59 ps
steady driver current 80.9 uA; density 10.12 MA/cm2
heating 0.33 K (oxide 1.0 W/m/K, shape 2.0)
stack field: half-selected 1.0 MV/cm
stack field: selected 2.0 MV/cm
all tests passed
```
